# Spin-orbit constants of d² and d³ terms from the diagonal sum rule: test program

```python
"""
Result under test: for d^n with H_so = zeta * sum_i l_i.s_i, the block of H_so
inside a term (L,S) that occurs once is A * L.S, and the diagonal sum rule gives
  d2: A(3F) = A(3P) = zeta/2         (singlets: no splitting, A undefined)
  d3: A(4F) = A(4P) = zeta/3, A(2G) = 3 zeta/10, A(2H) = zeta/5.
Symbols: m, s = orbital and spin projections of one electron in a determinant;
ML, MS = totals;
zeta = spin-orbit parameter; F2, F4 = Slater integrals of the d shell.
The sum rule uses only lists of determinants. It is tested against
many-electron matrices, with terms found as eigenspaces of L^2 and S^2.
"""
from collections import Counter, defaultdict
from fractions import Fraction as Fr
from itertools import combinations, product
import numpy as np
from scipy import sparse
from scipy.constants import physical_constants
from sympy.physics.wigner import gaunt

HALF = Fr(1, 2)
ORBITALS = [(m, s) for m in (2, 1, 0, -1, -2) for s in (HALF, -HALF)]
LETTERS = "SPDFGHIKLMN"


def name(L, S):
    return f"{int(2 * S + 1)}{LETTERS[L]}"


# ---------- diagonal sum rule, from determinants alone ----------
def sum_rule(n):
    count, trace, members = Counter(), defaultdict(Fr), defaultdict(list)
    for det in combinations(ORBITALS, n):
        key = (sum(m for m, s in det), sum(s for m, s in det))
        value = sum(m * s for m, s in det)
        count[key] += 1
        trace[key] += value
        members[key].append((det, value))
    copies, A = {}, {}
    for twoS in range(n, -1, -2):
        S = Fr(twoS, 2)
        for L in range(2 * n, -1, -1):
            number = (count[L, S] - count[L + 1, S]
                      - count[L, S + 1] + count[L + 1, S + 1])
            if number == 0:
                continue
            copies[L, S] = number
            if L > 0 and S > 0:
                known = sum(a for (l, s), a in A.items() if l >= L and s >= S)
                A[L, S] = trace[L, S] / (L * S) - known
    return copies, A, trace, members


# ---------- many-electron matrices ----------
lower = sparse.csr_matrix([[0., 1.], [0., 0.]])
parity = sparse.diags([1., -1.])
annihilate = []
for p in range(10):
    op = sparse.identity(1)
    for q in range(10):
        factor = parity if q < p else lower if q == p else sparse.identity(2)
        op = sparse.kron(op, factor, format="csr")
    annihilate.append(op)
create = [a.T.tocsr() for a in annihilate]


def one_body(h):
    total = sparse.csr_matrix((1024, 1024))
    for p, q in zip(*np.nonzero(h)):
        total = total + h[p, q] * (create[p] @ annihilate[q])
    return total


m_values = [2, 1, 0, -1, -2]
lz = np.diag([float(m) for m in m_values])
lplus = np.diag([np.sqrt(6 - m * (m + 1)) for m in m_values[1:]], 1)
sz = np.diag([0.5, -0.5])
splus = np.array([[0., 1.], [0., 0.]])
l_dot_s = np.kron(lz, sz) + 0.5 * (np.kron(lplus, splus.T)
                                   + np.kron(lplus.T, splus))
fock = {"Lz": one_body(np.kron(lz, np.eye(2))),
        "Lp": one_body(np.kron(lplus, np.eye(2))),
        "Sz": one_body(np.kron(np.eye(5), sz)),
        "Sp": one_body(np.kron(np.eye(5), splus)),
        "SO": one_body(l_dot_s)}


def coulomb(k):
    """Coulomb repulsion in the d shell per unit Slater integral F^k."""
    c = {(a, b): (-1) ** a * np.sqrt(4 * np.pi / (2 * k + 1))
         * float(gaunt(2, k, 2, -a, a - b, b)) if abs(a - b) <= k else 0.0
         for a in m_values for b in m_values}
    total = sparse.csr_matrix((1024, 1024))
    for p, q, r, s in product(range(10), repeat=4):
        (mp, sp), (mq, sq) = ORBITALS[p], ORBITALS[q]
        (mr, sr), (ms, ss) = ORBITALS[r], ORBITALS[s]
        if p == q or r == s or sp != sr or sq != ss or mp + mq != mr + ms:
            continue
        g = c[mp, mr] * c[ms, mq]
        if g != 0.0:
            total = total + 0.5 * g * (create[p] @ create[q]
                                       @ annihilate[s] @ annihilate[r])
    return total


fock["V2"], fock["V4"] = coulomb(2), coulomb(4)


def shell(n):
    index = [i for i in range(1024) if bin(i).count("1") == n]
    o = {key: op.tocsr()[index][:, index].toarray() for key, op in fock.items()}
    o["L2"] = o["Lp"].T @ o["Lp"] + o["Lz"] @ o["Lz"] + o["Lz"]
    o["S2"] = o["Sp"].T @ o["Sp"] + o["Sz"] @ o["Sz"] + o["Sz"]
    o["LS"] = o["Lz"] @ o["Sz"] + 0.5 * (o["Lp"] @ o["Sp"].T
                                         + o["Lp"].T @ o["Sp"])
    o["J2"] = o["L2"] + o["S2"] + 2 * o["LS"]
    return o


def eigenspace(o, **values):
    """Orthonormal basis of the joint eigenspace of commuting operators."""
    one = np.eye(len(o["L2"]))
    total = 0
    for key, x in values.items():
        d = o[key] - float(x) * one
        total = total + d @ d
    w, v = np.linalg.eigh(total)
    return v[:, w < 1e-8]


rules = {n: sum_rule(n) for n in (2, 3)}
ops = {n: shell(n) for n in (2, 3)}

# ---------- tests of the sum rule ----------
for n in (2, 3):
    copies, A, trace, members = rules[n]
    o = ops[n]
    ML, MS = np.diag(o["Lz"]), np.diag(o["Sz"])
    for (a, b), t in list(trace.items()):
        block = (abs(ML - a) < 1e-9) & (abs(MS - float(b)) < 1e-9)
        assert abs(np.diag(o["SO"])[block].sum() - float(t)) < 1e-9
    for (L, S), number in copies.items():
        P = eigenspace(o, L2=L * (L + 1), S2=S * (S + 1))
        assert P.shape[1] == number * (2 * L + 1) * (2 * S + 1)
        so, ls = P.T @ o["SO"] @ P, P.T @ o["LS"] @ P
        if (L, S) not in A:
            assert abs(so).max() < 1e-9 and abs(ls).max() < 1e-9
        elif number == 1:
            assert abs(so - float(A[L, S]) * ls).max() < 1e-9
        else:
            summed = number * np.trace(so @ ls) / np.trace(ls @ ls)
            assert abs(summed - float(A[L, S])) < 1e-9
    for key in ("V2", "V4"):
        for ladder in ("Lp", "Sp"):
            assert abs(o[key] @ o[ladder] - o[ladder] @ o[key]).max() < 1e-9

stated = {(2, 3, Fr(1)): HALF, (2, 1, Fr(1)): HALF,
          (3, 3, Fr(3, 2)): Fr(1, 3), (3, 1, Fr(3, 2)): Fr(1, 3),
          (3, 4, HALF): Fr(3, 10), (3, 5, HALF): Fr(1, 5)}
for (n, L, S), value in stated.items():
    assert rules[n][1][L, S] == value

# ---------- worked example ----------
zeta, F2, F4 = 1.0e-3, 0.30, 0.20
to_cm = physical_constants["hartree-inverse meter relationship"][0] / 100
print(f"zeta = {zeta:.4f} hartree = {zeta * to_cm:.2f} cm^-1")
print(f"F2 = {F2:.2f} hartree, F4 = {F4:.2f} hartree")
print("Determinants, a = spin up, b = spin down; values in zeta:")
for n, a, b in [(2, 3, Fr(1)), (2, 1, Fr(1)), (3, 3, Fr(3, 2)),
                (3, 1, Fr(3, 2)), (3, 5, HALF), (3, 4, HALF)]:
    parts = ["(" + ",".join(f"{m}{'a' if s > 0 else 'b'}" for m, s in det)
             + f"): {v}" for det, v in rules[n][3][a, b]]
    print(f"d{n} ML={a} MS={b}: " + "; ".join(parts)
          + f"; sum {rules[n][2][a, b]}")
print("A from the sum rule:")
for n in (2, 3):
    copies, A = rules[n][:2]
    for (L, S), number in copies.items():
        if (L, S) in A:
            a = A[L, S]
            note = " (sum of two terms)" if number == 2 else ""
            print(f"d{n} {name(L, S)}: {a} zeta = {float(a) * zeta * 1e6:.2f}"
                  f" microhartree = {float(a) * zeta * to_cm:.2f} cm^-1{note}")
        else:
            print(f"d{n} {name(L, S)}: L.S = 0, no first-order splitting")


def compare_levels(z):
    """First-order and fully diagonalized shifts from the Coulomb term energy."""
    rows = []
    full = {}
    for n in (2, 3):
        V = F2 * ops[n]["V2"] + F4 * ops[n]["V4"]
        full[n] = (V, *np.linalg.eigh(V + z * ops[n]["SO"]))
    for n, L, S in stated:
        V, energy, vectors = full[n]
        P = eigenspace(ops[n], L2=L * (L + 1), S2=S * (S + 1))
        centre = np.trace(P.T @ V @ P) / P.shape[1]
        J = abs(L - S)
        while J <= L + S:
            Q = eigenspace(ops[n], L2=L * (L + 1), S2=S * (S + 1),
                           J2=J * (J + 1))
            weight = ((Q.T @ vectors) ** 2).sum(axis=0)
            chosen = np.argsort(weight)[-int(2 * J + 1):]
            assert weight[chosen].min() > 0.9
            assert np.ptp(energy[chosen]) < 1e-10
            factor = (J * (J + 1) - L * (L + 1) - S * (S + 1)) / 2
            first = float(rules[n][1][L, S] * factor) * z
            rows.append((n, L, S, J, first, energy[chosen].mean() - centre))
            J += 1
    return rows


print("Level shifts in microhartree: first order | full diagonalization")
for n, L, S, J, first, complete in compare_levels(zeta):
    print(f"d{n} {name(L, S)} J={J}: {first * 1e6:.2f} | {complete * 1e6:.2f}")

errors = [max(abs(row[5] - row[4]) for row in compare_levels(z))
          for z in (zeta / 10, zeta / 100)]
ratio = errors[0] / errors[1]
assert 80 < ratio < 120      # second-order error: near 100, higher orders small
print(f"Largest error, zeta/10 over zeta/100: ratio {ratio:.1f}")

# ---------- the two 2D terms of d3: only the sum of A is fixed ----------
o = ops[3]
B = eigenspace(o, L2=6, S2=0.75, Lz=2, Sz=0.5)
assert B.shape[1] == 2
pairs = []
for x in (F4 / F2, F4 / F2 / 2):
    w, u = np.linalg.eigh(B.T @ (o["V2"] + x * o["V4"]) @ B)
    states = B @ u
    pair = np.diag(states.T @ o["SO"] @ states) / (2 * 0.5)
    assert abs(pair.sum() - float(rules[3][1][2, HALF])) < 1e-9
    pairs.append(pair)
    print(f"d3 2D pair, F4/F2={x:.3f}: A/zeta lower {pair[0]:.4f},"
          f" upper {pair[1]:.4f}, sum {pair.sum():.4f}")
assert abs(pairs[0][0] - pairs[1][0]) > 1e-3

print("done: every assertion held")
```

Output:

```
zeta = 0.0010 hartree = 219.47 cm^-1
F2 = 0.30 hartree, F4 = 0.20 hartree
Determinants, a = spin up, b = spin down; values in zeta:
d2 ML=3 MS=1: (2a,1a): 3/2; sum 3/2
d2 ML=1 MS=1: (2a,-1a): 1/2; (1a,0a): 1/2; sum 1
d3 ML=3 MS=3/2: (2a,1a,0a): 3/2; sum 3/2
d3 ML=1 MS=3/2: (2a,1a,-2a): 1/2; (2a,0a,-1a): 1/2; sum 1
d3 ML=5 MS=1/2: (2a,2b,1a): 1/2; sum 1/2
d3 ML=4 MS=1/2: (2a,2b,0a): 0; (2a,1a,1b): 1; sum 1
A from the sum rule:
d2 3F: 1/2 zeta = 500.00 microhartree = 109.74 cm^-1
d2 3P: 1/2 zeta = 500.00 microhartree = 109.74 cm^-1
d2 1G: L.S = 0, no first-order splitting
d2 1D: L.S = 0, no first-order splitting
d2 1S: L.S = 0, no first-order splitting
d3 4F: 1/3 zeta = 333.33 microhartree = 73.16 cm^-1
d3 4P: 1/3 zeta = 333.33 microhartree = 73.16 cm^-1
d3 2H: 1/5 zeta = 200.00 microhartree = 43.89 cm^-1
d3 2G: 3/10 zeta = 300.00 microhartree = 65.84 cm^-1
d3 2F: -1/6 zeta = -166.67 microhartree = -36.58 cm^-1
d3 2D: 1/3 zeta = 333.33 microhartree = 73.16 cm^-1 (sum of two terms)
d3 2P: 2/3 zeta = 666.67 microhartree = 146.32 cm^-1
Level shifts in microhartree: first order | full diagonalization
d2 3F J=2: -2000.00 | -2045.26
d2 3F J=3: -500.00 | -500.00
d2 3F J=4: 1500.00 | 1486.93
d2 3P J=0: -1000.00 | -1043.12
d2 3P J=1: -500.00 | -500.00
d2 3P J=2: 500.00 | 778.46
d3 4F J=3/2: -2000.00 | -2048.17
d3 4F J=5/2: -1166.67 | -1189.74
d3 4F J=7/2: 0.00 | -12.82
d3 4F J=9/2: 1500.00 | 1459.77
d3 4P J=1/2: -833.33 | -896.26
d3 4P J=3/2: -333.33 | -495.12
d3 4P J=5/2: 500.00 | 473.79
d3 2G J=7/2: -750.00 | -751.85
d3 2G J=9/2: 600.00 | 495.08
d3 2H J=9/2: -600.00 | -454.85
d3 2H J=11/2: 500.00 | 500.00
Largest error, zeta/10 over zeta/100: ratio 99.3
d3 2D pair, F4/F2=0.667: A/zeta lower 0.5802, upper -0.2469, sum 0.3333
d3 2D pair, F4/F2=0.333: A/zeta lower 0.7638, upper -0.4304, sum 0.3333
done: every assertion held
```
